# Von Neumann Debiasing Balances Oversampled Telegraph Noise but Leaves Correlated Bits: a numerical check

```python
"""
Von Neumann debiasing of a sampled two-state Markov (telegraph) source.

Result under test: with a = P(0->1), b = P(1->0) per sample and
lam = 1-a-b, disjoint pairs 10 -> 1, 01 -> 0 (equal pairs dropped) give
balanced bits that form a Markov chain with lag-k correlation
(-lam/(2+lam))**k, independent of the bias of the source.

pi0, pi1 : stationary occupations; k_up, k_down : rates 0->1 and 1->0
sigma    : barrier / kT; h : axial field / anisotropy field
The example is a perpendicular superparamagnetic tunnel junction.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, eigh


def chain(a, b):
    return np.array([[1 - a, a], [b, 1 - b]])


def pair_operators(T, read1):
    """Operators for each read pair, and for the next accepted output.

    read1[i] is the probability that hidden state i is read as 1.
    The linear solve sums over every number of discarded equal pairs.
    """
    step = {1: T * read1[None, :], 0: T * (1 - read1)[None, :]}
    M = {(x, y): step[x] @ step[y] for x in (0, 1) for y in (0, 1)}
    W = np.eye(len(T)) - M[0, 0] - M[1, 1]
    K = {1: np.linalg.solve(W, M[1, 0]), 0: np.linalg.solve(W, M[0, 1])}
    return M, K


def output_statistics(T, pi, read1):
    """Mean of output bit and lag-1 correlation in the stationary output."""
    M, K = pair_operators(T, read1)
    end = {1: pi @ M[1, 0], 0: pi @ M[0, 1]}
    total = end[0].sum() + end[1].sum()
    mean = end[1].sum() / total
    both = (end[1] @ K[1]).sum() / total
    return mean, (both - mean**2) / (mean * (1 - mean))


def string_probability(bits, T, pi, read1):
    M, K = pair_operators(T, read1)
    end = {1: pi @ M[1, 0], 0: pi @ M[0, 1]}
    v = end[bits[0]] / (end[0].sum() + end[1].sum())
    for bit in bits[1:]:
        v = v @ K[bit]
    return v.sum()


def r_formula(lam):
    return -lam / (2 + lam)


ideal = np.array([0.0, 1.0])

# ---- exact tests on biased, unbiased, memoryless and anticorrelated chains
for a, b in [(0.02, 0.01), (0.3, 0.05), (0.7, 0.3), (0.5, 0.5),
             (0.9, 0.6), (0.001, 0.004)]:
    lam = 1 - a - b
    pi = np.array([b, a]) / (a + b)
    T = chain(a, b)
    mean, r = output_statistics(T, pi, ideal)
    assert abs(mean - 0.5) < 1e-11
    assert abs(r - r_formula(lam)) < 1e-10
    M, K = pair_operators(T, ideal)
    # conditional chances of output 1 from each end state
    assert abs(K[1][0].sum() - 1 / (2 + lam)) < 1e-10
    assert abs(K[1][1].sum() - (1 + lam) / (2 + lam)) < 1e-10
    # output number n after an arbitrary stationary start
    v = pi.copy()
    for n in range(4):
        p_one = (v @ K[1]).sum()
        first_excess = (1 + pi[1] * lam) / (2 + lam) - 0.5
        assert abs(p_one - 0.5 - first_excess * r_formula(lam)**n) < 1e-10
        v = v @ (K[0] + K[1])
    # whole strings follow the symmetric output chain
    s = (1 + lam) / (2 + lam)
    for bits in product((0, 1), repeat=4):
        flips = sum(x != y for x, y in zip(bits, bits[1:]))
        expected = 0.5 * s**flips * (1 - s)**(3 - flips)
        assert abs(string_probability(bits, T, pi, ideal) - expected) < 1e-10
    # a second von Neumann pass acts on the symmetric output chain
    _, r_second = output_statistics(chain(s, s), np.array([0.5, 0.5]), ideal)
    assert abs(r_second - lam / (4 + lam)) < 1e-10

# ---- junction parameters (rough typical values)
temperature = 300.0
diameter, thickness = 40e-9, 1.5e-9
magnetization = 1.0e6
barrier = 0.30 * const.e
stray_field = 0.5e-3
damping = 0.01
dt = 10e-6
gamma = const.physical_constants["electron gyromag. ratio"][0]
volume = np.pi * diameter**2 / 4 * thickness
moment = magnetization * volume
aniso_field = 2 * barrier / moment
h_stray = stray_field / aniso_field


def brown_rates(h, T):
    """High-barrier escape rates; the field favours state 1."""
    sig = barrier / (const.k * T)
    pre = damping * gamma * aniso_field / (1 + damping**2)
    pre *= np.sqrt(sig / np.pi) * (1 - h**2)
    return (pre * (1 - h) * np.exp(-sig * (1 - h)**2),
            pre * (1 + h) * np.exp(-sig * (1 + h)**2))


def sampled_source(k_up, k_down, interval):
    gen = np.array([[-k_up, k_up], [k_down, -k_down]])
    pi = np.array([k_down, k_up]) / (k_up + k_down)
    return expm(gen * interval), pi


sigma = barrier / (const.k * temperature)
k_up, k_down = brown_rates(h_stray, temperature)
k_sum = k_up + k_down
T, pi = sampled_source(k_up, k_down, dt)
lam = np.exp(-k_sum * dt)
a, b = pi[1] * (1 - lam), pi[0] * (1 - lam)
assert np.allclose(T, chain(a, b), atol=1e-12)
mean, r = output_statistics(T, pi, ideal)
assert abs(r - r_formula(lam)) < 1e-9
s = (1 + lam) / (2 + lam)
first_one = (1 + pi[1] * lam) / (2 + lam)

# ---- entropy rates from explicit string probabilities
blocks = {}
for n in (6, 7):
    blocks[n] = np.array([string_probability(bits, T, pi, ideal)
                          for bits in product((0, 1), repeat=n)])
H = {n: -np.sum(p * np.log2(p)) for n, p in blocks.items()}
shannon = -s * np.log2(s) - (1 - s) * np.log2(1 - s)
min_entropy = -np.log2(s)
assert abs(H[7] - H[6] - shannon) < 1e-8
assert abs(np.log2(blocks[6].max() / blocks[7].max()) - min_entropy) < 1e-8

# ---- simulation from exponential dwell times, then the real extractors
rng = np.random.default_rng(12345)
cycles = 150000
dwell = np.empty(2 * cycles)
dwell[0::2] = rng.exponential(1 / k_up, cycles)
dwell[1::2] = rng.exponential(1 / k_down, cycles)
edges = np.ceil(np.concatenate(([0.0], np.cumsum(dwell))) / dt).astype(int)
x = np.repeat(np.tile(np.array([0, 1], dtype=np.int8), cycles),
              np.diff(edges))


def von_neumann(stream):
    n = len(stream) // 2 * 2
    first, second = stream[0:n:2], stream[1:n:2]
    return first[first != second]


def lag_correlation(bits, lag):
    z = bits.astype(float) - bits.mean()
    return np.mean(z[lag:] * z[:-lag]) / np.mean(z * z)


y = von_neumann(x)
tol = 5 / np.sqrt(len(y))
sim_r1, sim_r2 = lag_correlation(y, 1), lag_correlation(y, 2)
assert abs(y.mean() - 0.5) < tol
assert abs(sim_r1 - r) < tol and abs(sim_r2 - r**2) < tol
visible = len(y) / np.count_nonzero(x[1:] != x[:-1])
assert abs(visible - 0.5) < tol
yield_plain = pi[0] * a
assert abs(len(y) / len(x) / yield_plain - 1) < 0.02

z = von_neumann(x[1:][x[:-1] == 0])
tol_z = 5 / np.sqrt(len(z))
state_r1 = lag_correlation(z, 1)
assert abs(z.mean() - 0.5) < tol_z
assert all(abs(lag_correlation(z, lag)) < tol_z for lag in (1, 2, 3))
yield_state = pi[0] * a * (1 - a)
assert abs(len(z) / len(x) / yield_state - 1) < 0.02

# ---- slower clock for a chosen residual correlation
target = 1e-3
dt_slow = np.log((1 - target) / (2 * target)) / k_sum
T_slow, _ = sampled_source(k_up, k_down, dt_slow)
_, r_slow = output_statistics(T_slow, pi, ideal)
assert abs(r_slow + target) < 1e-9
rate_slow = pi[0] * T_slow[0, 1] / dt_slow

# ---- axially symmetric macrospin: Fokker-Planck equation in u = cos(theta)
cells = 400
du = 2 / cells
u = -1 + du * (np.arange(cells) + 0.5)
potential = sigma * (1 - u**2) - 2 * sigma * h_stray * u
time_unit = moment * (1 + damping**2) / (damping * gamma
                                         * const.k * temperature)
faces = u[:-1] + du / 2
link = (1 - faces**2) / du**2 / time_unit
dv = np.diff(potential)
exit_rate = np.zeros(cells)
exit_rate[:-1] += link * np.exp(-dv / 2)
exit_rate[1:] += link * np.exp(dv / 2)
S = np.diag(-exit_rate) + np.diag(link, 1) + np.diag(link, -1)
val, vec = eigh(S)
weight = np.exp(-(potential - potential.min()))
root = np.sqrt(weight)
propagator = (vec * np.exp(val * dt)) @ vec.T
T_full = propagator * root[None, :] / root[:, None]
pi_full = weight / weight.sum()
assert np.allclose(T_full.sum(axis=1), 1, atol=1e-6)
slow_full, fast_full = -val[-2], -val[-3]
pi1_full = pi_full[u > 0].sum()
mean_full, r_full = output_statistics(T_full, pi_full, (u > 0).astype(float))
assert abs(slow_full / k_sum - 1) < 0.15   # finite-barrier correction
assert fast_full * dt > 100                # wells relax between samples
assert abs(mean_full - 0.5) < 1e-5
assert abs(r_full - r) < 0.005

# ---- other neglected effects
misread = 1e-3
mean_err, r_err = output_statistics(T, pi, np.array([misread, 1 - misread]))
assert abs(mean_err - 0.5) < 1e-9
polarization, read_current = 0.5, 0.05e-6
critical_current = 4 * const.e * damping * barrier / (const.hbar
                                                      * polarization)
up_i, down_i = brown_rates(h_stray + read_current / critical_current,
                           temperature)
T_i, pi_i = sampled_source(up_i, down_i, dt)
_, r_i = output_statistics(T_i, pi_i, ideal)
up_w, down_w = brown_rates(h_stray, temperature + 1)
T_w, pi_w = sampled_source(up_w, down_w, dt)
_, r_w = output_statistics(T_w, pi_w, ideal)
exchange = 15e-12
wall_width = np.pi * np.sqrt(exchange * volume / barrier)
assert wall_width > diameter

# ---- numbers for the text
print(f"Temperature: {temperature:.0f} K")
print(f"Disc diameter, thickness: {diameter*1e9:.0f}, {thickness*1e9:.1f} nm")
print(f"Magnetization: {magnetization/1e3:.0f} kA/m")
print(f"Barrier: {barrier/const.e:.2f} eV = {sigma:.2f} kT")
print(f"Stray field: {stray_field*1e3:.1f} mT; damping: {damping:.2f}")
print(f"Magnetic moment: {moment:.3e} A m2")
print(f"Anisotropy field: {aniso_field*1e3:.1f} mT; h = {h_stray:.5f}")
print(f"Mean dwell in state 0: {1e3/k_up:.4f} ms")
print(f"Mean dwell in state 1: {1e3/k_down:.4f} ms")
print(f"Correlation time 1/(k_up+k_down): {1e3/k_sum:.4f} ms")
print(f"Sampling interval: {dt*1e6:.0f} us")
print(f"Occupations pi0, pi1: {pi[0]:.4f}, {pi[1]:.4f}")
print(f"Switching probabilities a, b: {a:.5f}, {b:.5f}")
print(f"Memory factor lambda: {lam:.5f}")
print(f"Output mean at accepted slots: {mean:.6f}")
print(f"Output lag-1 correlation: {r:.5f}; lag-2: {r**2:.5f}")
print(f"Probability that next output differs: {s:.5f}")
print(f"P(first output = 1), stationary start: {first_one:.5f}")
print(f"Shannon entropy rate: {shannon:.5f} bit per output")
print(f"Min-entropy rate: {min_entropy:.5f} bit per output")
print(f"Lag-1 correlation after second pass: {lam/(4+lam):.5f}")
print(f"Simulation: {len(x)} samples, {len(y)} outputs")
print(f"Simulated raw mean: {x.mean():.4f}; output mean: {y.mean():.4f}")
print(f"Simulated lag-1, lag-2: {sim_r1:.4f}, {sim_r2:.4f}")
print(f"Simulation tolerance (5/sqrt(outputs)): {tol:.4f}")
print(f"Simulated fraction of transitions inside pairs: {visible:.4f}")
print(f"State-0 successor method: mean {z.mean():.4f}, lag-1 {state_r1:.4f}")
print(f"Bit rate, ordinary rule: {yield_plain/dt:.1f} bit/s")
print(f"Bit rate, state-0 successor method: {yield_state/dt:.1f} bit/s")
print(f"Slow clock for |r| = {target:.3f}: {dt_slow*1e3:.3f} ms")
print(f"Bit rate, slow clock: {rate_slow:.1f} bit/s")
print(f"Slow relaxation rate, Brown formula: {k_sum:.1f} 1/s")
print(f"Slow relaxation rate, Fokker-Planck: {slow_full:.1f} 1/s")
print(f"Next axial relaxation time, Fokker-Planck: {1e9/fast_full:.2f} ns")
print(f"Fokker-Planck pi1: {pi1_full:.4f}; output lag-1: {r_full:.5f}")
print(f"Misread probability {misread:.3f}: output lag-1 {r_err:.5f}")
print(f"Read current: {read_current*1e6:.2f} uA; "
      f"polarization: {polarization:.1f}")
print(f"Critical current: {critical_current*1e6:.2f} uA")
print(f"With read current: pi1 {pi_i[1]:.4f}, output lag-1 {r_i:.5f}")
print(f"Change of k_up+k_down for +1 K at fixed barrier and moment: "
      f"{100*((up_w+down_w)/k_sum-1):.2f} percent")
print(f"Output lag-1 at +1 K, fixed barrier and moment: {r_w:.5f}")
print(f"Exchange stiffness: {exchange*1e12:.0f} pJ/m; "
      f"wall width: {wall_width*1e9:.1f} nm")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Temperature: 300 K
Disc diameter, thickness: 40, 1.5 nm
Magnetization: 1000 kA/m
Barrier: 0.30 eV = 11.60 kT
Stray field: 0.5 mT; damping: 0.01
Magnetic moment: 1.885e-18 A m2
Anisotropy field: 51.0 mT; h = 0.00980
Mean dwell in state 0: 0.5114 ms
Mean dwell in state 1: 0.7905 ms
Correlation time 1/(k_up+k_down): 0.3105 ms
Sampling interval: 10 us
Occupations pi0, pi1: 0.3928, 0.6072
Switching probabilities a, b: 0.01924, 0.01245
Memory factor lambda: 0.96831
Output mean at accepted slots: 0.500000
Output lag-1 correlation: -0.32622; lag-2: 0.10642
Probability that next output differs: 0.66311
P(first output = 1), stationary start: 0.53496
Shannon entropy rate: 0.92181 bit per output
Min-entropy rate: 0.59268 bit per output
Lag-1 correlation after second pass: 0.19490
Simulation: 19520167 samples, 147870 outputs
Simulated raw mean: 0.6090; output mean: 0.4985
Simulated lag-1, lag-2: -0.3257, 0.1078
Simulation tolerance (5/sqrt(outputs)): 0.0130
Simulated fraction of transitions inside pairs: 0.5008
State-0 successor method: mean 0.4969, lag-1 -0.0013
Bit rate, ordinary rule: 755.9 bit/s
Bit rate, state-0 successor method: 741.3 bit/s
Slow clock for |r| = 0.001: 1.929 ms
Bit rate, slow clock: 123.4 bit/s
Slow relaxation rate, Brown formula: 3220.3 1/s
Slow relaxation rate, Fokker-Planck: 2919.5 1/s
Next axial relaxation time, Fokker-Planck: 13.29 ns
Fokker-Planck pi1: 0.6066; output lag-1: -0.32649
Misread probability 0.001: output lag-1 -0.27616
Read current: 0.05 uA; polarization: 0.5
Critical current: 5.84 uA
With read current: pi1 0.6933, output lag-1 -0.32582
Change of k_up+k_down for +1 K at fixed barrier and moment: 3.74 percent
Output lag-1 at +1 K, fixed barrier and moment: -0.32595
Exchange stiffness: 15 pJ/m; wall width: 76.2 nm
ALL CHECKS PASSED
```
